\section*{Why AXK Keeps and SOSEX Halves the RPA Limit of Stretched H2}

\section{The energy to be recovered}

\textbf{Q.} When I pull H$_2$ apart I get two hydrogen atoms. What must a correlation method supply to reproduce that?

\textbf{A.} I use atomic units and real, spin-restricted orbitals. One normalized function on each proton, $A$ and $B$, with overlap $S$, gives $g=(A+B)/\sqrt{2(1+S)}$ and $u=(A-B)/\sqrt{2(1-S)}$. With $(pq|rs)$ the Coulomb energy between the densities $pq$ and $rs$, define $J_{gg}=(gg|gg)$, $J_{uu}=(uu|uu)$, $J_{gu}=(gg|uu)$ and $K=(gu|gu)$. The reference determinant has both electrons in $g$ and the energy $E_{\rm ref}=2h_{gg}+J_{gg}+1/R$. The singly excited configuration is odd under inversion and does not mix in. The doubly excited one lies higher by $2\delta=2h_{uu}+J_{uu}-2h_{gg}-J_{gg}$ and couples to the reference through $K$. The secular equation $\epsilon(\epsilon-2\delta)-K^2=0$ has the lower root
\begin{equation}
E_c^{\rm FCI}=\delta-\sqrt{\delta^2+K^2},
\end{equation}
the exact correlation energy in this basis. At large $R$ the product $AB$ vanishes, so $gg$ and $uu$ tend to $(AA+BB)/2$ and $gu$ to $(AA-BB)/2$. With $U=(AA|AA)$ and $(AA|BB)\to1/R$, all three $J$ tend to $(U+1/R)/2$ and $K\to(U-1/R)/2$. Both $h_{gg}$ and $h_{uu}$ tend to $E_{\rm H}-1/R$, the atomic energy plus the attraction of the far proton. Hence $\delta\to0$ and
\begin{equation}
E_{\rm ref}\to 2E_{\rm H}-\frac2R+\frac U2+\frac1{2R}+\frac1R=2E_{\rm H}+K,\qquad E_c^{\rm FCI}\to-K .
\end{equation}
The reference is too high by $K$, and correlation must remove it.

\textbf{Q.} Which orbital gap enters, and does it close?

\textbf{A.} Let $J$ be the potential of the density $gg$. The Hartree potential is $v_H=2J$, and the exchange operator acting on $g$ gives $-Jg$, so the local potential $v_x=-v_H/2$ reproduces it. The exact-exchange Kohn--Sham operator is $F=h+J$, with gap $\Delta=h_{uu}+J_{gu}-h_{gg}-J_{gg}$. Since $F_{AA}=F_{BB}$,
\begin{equation}
\Delta=\frac{F_{AA}-F_{AB}}{1-S}-\frac{F_{AA}+F_{AB}}{1+S}=\frac{2(SF_{AA}-F_{AB})}{1-S^2},
\end{equation}
which vanishes with the overlap density $AB$. The Hartree--Fock virtual level is $h_{uu}+2J_{gu}-K$, so that gap is $\Delta+J_{gu}-K\to1/R$ and closes much more slowly. I use the Kohn--Sham $\Delta>0$ throughout.

\section{Definitions}

\textbf{Q.} How does RPA get an energy out of a response function?

\textbf{A.} Scale the electron repulsion by $\alpha$ at fixed density. The Hellmann--Feynman theorem gives $E_c=\int_0^1W(\alpha)\,d\alpha$, where $W$ is the expectation value of the unscaled repulsion at coupling $\alpha$ minus its value at $\alpha=0$. Inserting a complete set of states between the two density operators, the part that changes with $\alpha$ is the fluctuation energy $\frac12\sum_n(\rho_n|\rho_n)$, with $\rho_n$ the transition densities to excited states of energy $\omega_n$. The density response at imaginary frequency is $-\sum_n2\omega_n\rho_n\rho_n/(\omega_n^2+\nu^2)$, and $\int_0^\infty2\omega_n\,d\nu/(\omega_n^2+\nu^2)=\pi$, so the fluctuation energy is $-\int_0^\infty\frac{d\nu}{2\pi}$ of the response contracted with the repulsion.

The response is written in the space of spin-conserving excitations $ia$, each with a forward and a backward component. With $D$ the diagonal matrix of gaps, the bare and RPA propagators are
\begin{equation}
\Pi_0=-\begin{pmatrix}D-i\nu&0\\0&D+i\nu\end{pmatrix}^{-1},\qquad \Pi_\alpha^{-1}=\Pi_0^{-1}-\alpha V ,
\end{equation}
where $V$ has $v_{ia,jb}=(ia|jb)$ in all four blocks. Multiplying the second relation by $\Pi_0$ on one side and $\Pi_\alpha$ on the other gives the Dyson equation $\Pi_\alpha-\Pi_0=\Pi_0\alpha V\Pi_\alpha=\Pi_\alpha\alpha V\Pi_0$. With $\langle M\rangle=-\int_0^1d\alpha\int_0^\infty\frac{d\nu}{2\pi}\,{\rm Re\,tr}\,M$, the RPA energy is $E_{\rm RPA}=\langle V(\Pi_\alpha-\Pi_0)\rangle$.

\textbf{Q.} And the exchange corrections?

\textbf{A.} Add an exchange kernel $\alpha X$ to $\alpha V$, where $X$ has $k_{ia,jb}=-(ib|ja)\delta_{\sigma\sigma'}$ in all four blocks, $\sigma$ and $\sigma'$ being the spins of the two excitations. Because $\delta\Pi=-\Pi\,\delta(\Pi^{-1})\,\Pi$, the first-order change of the propagator is $\Pi_\alpha\alpha X\Pi_\alpha$. The three corrections differ in how many of the two propagators are screened:
\begin{align}
\Delta E_{\rm SOX}&=\langle V\Pi_0\,\alpha X\,\Pi_0\rangle, &
\Delta E_{\rm SOSEX}&=\langle V\Pi_\alpha\,\alpha X\,\Pi_0\rangle,\nonumber\\
\Delta E_{\rm AXK}&=\langle V\Pi_\alpha\,\alpha X\,\Pi_\alpha\rangle .
\end{align}
These are second-order exchange, second-order screened exchange in its adiabatic-connection form, and the approximate exchange kernel correction. At second order the diagonal blocks of $X$ drop out: they multiply $1/[(D_{ia}-i\nu)(D_{jb}-i\nu)]$, twice the real part integrated over $\nu>0$ is the integral over the whole axis, and that vanishes because both poles lie in one half plane. Copying $k$ into the diagonal blocks is therefore a choice, the one that defines the AXK kernel.

\textbf{Q.} Is that choice harmless for H$_2$?

\textbf{A.} For a two-electron singlet it is the exact-exchange kernel. The model has two excitations $g\to u$, one per spin, so $v$ has $K$ in all four entries and $k=-K\,\mathbf 1$. On the singlet combination $(1,1)/\sqrt2$ the eigenvalues are $2K$ and $-K$; on the triplet $(1,-1)/\sqrt2$ they are $0$ and $-K$. All matrices are block diagonal in this basis and every trace contains $V$, so the triplet contributes nothing. In the singlet block, with $n=(1,1)^T$ over forward and backward components,
\begin{equation}
V=2K\,nn^T,\qquad X=-K\,nn^T=-V/2 .
\end{equation}
This is the kernel that follows from $v_x=-v_H/2$. Time-dependent Hartree--Fock agrees: its singlet matrices are $(\Delta+J_{gu}-K)+2K-J_{gu}=\Delta+K$ on the diagonal and $2K-K=K$ off it, which is $D+V+X$.

\section{Closed forms}

\textbf{Q.} What does screening do in this model?

\textbf{A.} It acts on one number. From $n^T\Pi_0n=-1/(\Delta-i\nu)-1/(\Delta+i\nu)$,
\begin{equation}
x(\nu)=-{\rm tr}\,V\Pi_0=\frac{4K\Delta}{\Delta^2+\nu^2}.
\end{equation}
Let $p_\alpha=-{\rm tr}\,V\Pi_\alpha=-2K\,n^T\Pi_\alpha n$. Sandwiching the Dyson equation between $n^T$ and $n$ and multiplying by $-2K$ gives $p_\alpha=x-\alpha xp_\alpha$, so $p_\alpha=x/(1+\alpha x)$. Each screened propagator carries a factor $1/(1+\alpha x)$. Because $V$ and $X$ both have the form $nn^T$, the traces factorize: ${\rm tr}\,V\Pi_a\alpha X\Pi_b=-\frac\alpha2p_ap_b$, with $p_0=x$. The minus sign in $\langle\cdot\rangle$ makes all three corrections positive. Using $\alpha x/(1+\alpha x)=1-1/(1+\alpha x)$, $\int_0^1d\alpha/(1+\alpha x)=\ln(1+x)/x$ and $\int_0^1d\alpha/(1+\alpha x)^2=1/(1+x)$,
\begin{align}
\int_0^1\!\frac{\alpha x^2\,d\alpha}{1+\alpha x}&=x\!\int_0^1\!\Big[1-\frac1{1+\alpha x}\Big]d\alpha=x-\ln(1+x),\\
\int_0^1\!\frac{\alpha x^2\,d\alpha}{(1+\alpha x)^2}&=x\!\int_0^1\!\Big[\frac1{1+\alpha x}-\frac1{(1+\alpha x)^2}\Big]d\alpha=\ln(1+x)-\frac x{1+x}.
\end{align}
Each energy is then $\frac1{4\pi}\int_0^\infty f\,d\nu$ with
\begin{align}
f_{\rm RPA}&=2[\ln(1+x)-x], & f_{\rm SOX}&=x^2/2,\nonumber\\
f_{\rm SOSEX}&=x-\ln(1+x), & f_{\rm AXK}&=\ln(1+x)-\frac{x}{1+x},
\end{align}
where $f_{\rm RPA}=2\int_0^1(p_\alpha-x)\,d\alpha$.

\textbf{Q.} Can the frequency integrals be done?

\textbf{A.} Define $\omega^2=\Delta^2+4K\Delta$, the RPA singlet excitation energy squared. Then $1+x=(\nu^2+\omega^2)/(\nu^2+\Delta^2)$ and $x/(1+x)=4K\Delta/(\nu^2+\omega^2)$. Start from $\int_0^\infty d\nu/(a^2+\nu^2)=\pi/2a$. Its derivative with respect to $a^2$ gives $\int_0^\infty d\nu/(a^2+\nu^2)^2=\pi/4a^3$. The integral of $\ln[(\nu^2+a^2)/(\nu^2+\Delta^2)]$ is zero at $a=\Delta$ and has the $a$-derivative $2a\cdot\pi/2a=\pi$. Therefore
\begin{equation}
\int\! x=2\pi K,\quad \int\!\ln(1+x)=\pi(\omega-\Delta),\quad \int\!\frac x{1+x}=\frac{2\pi K\Delta}\omega,\quad \int\! x^2=\frac{4\pi K^2}\Delta .
\end{equation}
With $K=(\omega-\Delta)(\omega+\Delta)/4\Delta$,
\begin{align}
E_{\rm RPA}&=\frac{\omega-\Delta}2-K=\frac{(\omega-\Delta)(2\Delta-\omega-\Delta)}{4\Delta}=-\frac{(\omega-\Delta)^2}{4\Delta},\\
\Delta E_{\rm SOSEX}&=\frac K2-\frac{\omega-\Delta}4=\frac{(\omega-\Delta)^2}{8\Delta},\qquad \Delta E_{\rm SOX}=\frac{K^2}{2\Delta},\\
\Delta E_{\rm AXK}&=\frac{\omega-\Delta}4-\frac{K\Delta}{2\omega}=\frac{(\omega-\Delta)(2\omega-\omega-\Delta)}{8\omega}=\frac{(\omega-\Delta)^2}{8\omega}.
\end{align}
The ratio of AXK to SOSEX is $\Delta/\omega$, and SOSEX is $-E_{\rm RPA}/2$ at every gap, so the halving is not special to dissociation. For $\Delta\gg K$, $\omega-\Delta\approx2K$, RPA gives $-K^2/\Delta$ and all three corrections reduce to $K^2/2\Delta$. At $\Delta=5K$ they have already separated: $0.100K$, $0.073K$ and $0.054K$.

\textbf{Q.} What happens when the gap closes?

\textbf{A.} For $\Delta\ll K$, $\omega=2\sqrt{K\Delta}\,[1+O(\Delta/K)]$ and $2\Delta/\omega\approx\sqrt{\Delta/K}$, so
\begin{align}
E_{\rm RPA}&=-K+\sqrt{K\Delta}+O(\Delta), &
\Delta E_{\rm SOSEX}&=\tfrac12K-\tfrac12\sqrt{K\Delta}+O(\Delta),\nonumber\\
\Delta E_{\rm AXK}&=\tfrac\omega8\big(1-\tfrac\Delta\omega\big)^2=\tfrac14\sqrt{K\Delta}+O(\Delta).
\end{align}
RPA reaches the exact $-K$, RPA+SOSEX stops at $-K/2$, RPA+AXK reaches $-K$, and SOX diverges as $1/\Delta$. At $\Delta=10^{-5}K$ quadrature of the definitions gives $-0.9968K$, $+0.4984K$ and $+0.00079K$. The exact energy approaches its limit as $-K+\delta$, linearly in a quantity that vanishes with the overlap density, whereas RPA and RPA+AXK lie above $-K$ by $\sqrt{K\Delta}$ and $\frac54\sqrt{K\Delta}$.

\section{The mechanism}

\textbf{Q.} SOSEX is screened too. Why is one screened line not enough?

\textbf{A.} The bare $x(\nu)$ is a Lorentzian of height $4K/\Delta$ and half-width $\Delta$, whose area $2\pi K$ does not depend on the gap. The SOSEX integrand is $\alpha p_\alpha\cdot x$. Where $\alpha x\gg1$ the factor $\alpha p_\alpha=\alpha x/(1+\alpha x)$ saturates at 1. That removes the $1/\Delta$ divergence of SOX but leaves one bare $x$, and $2\pi K/4\pi=K/2$. The weight sits at $\nu\sim\Delta$. Since $\int_0^{c\Delta}x\,d\nu=4K\arctan c$ and the logarithm contributes a vanishing amount, the fraction below $\nu=c\Delta$ tends to $(2/\pi)\arctan c$. For $c=10$ this is $0.9365$, against $0.9394$ computed at $\Delta=10^{-5}K$.

In AXK the integrand is $\alpha p_\alpha\cdot p_\alpha$, which tends to $1/\alpha$ for $\alpha x\gg1$ and is cut off below $\alpha\sim1/x$. The $\alpha$ integral therefore grows as $\ln x$ instead of $x$, and it stays appreciable until $x\sim1$, at $\nu\sim\omega$. For $\nu\gg\Delta$ put $\nu=\omega y$, so that $x\approx1/y^2$ and $f_{\rm AXK}\approx\ln(1+y^{-2})-1/(1+y^2)$. The integrals above, with $a=1$ and $\Delta=0$, give $\pi-\pi/2$, and $\omega(\pi/2)/4\pi=\omega/8$. A fixed shape times a shrinking width $\omega$ goes to zero. At $\Delta=10^{-5}K$, where $\omega/\Delta=632.5$, the fraction of AXK below $10\Delta$ is $0.091$.

\textbf{Q.} What is that area $2\pi K$ physically?

\textbf{A.} Divided by $2\pi$ it is the fluctuation energy of the reference: the singlet transition density is $\sqrt2\,gu\to(AA-BB)/\sqrt2$, a transfer of charge between the atoms, and $\frac12\cdot2K=K$. Do the frequency integral first. With $\omega_\alpha^2=\Delta^2+4\alpha K\Delta$ one has $p_\alpha=4K\Delta/(\nu^2+\omega_\alpha^2)$, and the Dyson relation reads $\alpha xp_\alpha=x-p_\alpha$, so
\begin{align}
W_{\rm RPA}&=\frac1{2\pi}\int(p_\alpha-x)\,d\nu=\frac{K\Delta}{\omega_\alpha}-K,\\
W_{\rm SOSEX}&=\frac1{4\pi}\int(x-p_\alpha)\,d\nu=\frac K2-\frac{K\Delta}{2\omega_\alpha},\\
W_{\rm AXK}&=\frac\alpha{4\pi}\,16K^2\Delta^2\,\frac{\pi}{4\omega_\alpha^3}=\frac{\alpha K^2\Delta^2}{\omega_\alpha^3}.
\end{align}
At any fixed $\alpha>0$ the screened fluctuation $K\Delta/\omega_\alpha$ vanishes as the gap closes. RPA then subtracts the whole bare charge fluctuation $K$. SOSEX contains the bare fluctuation and puts half of it back. AXK contains screened quantities alone.

\textbf{Q.} AXK is first order in the kernel. Could higher orders spoil the limit?

\textbf{A.} Not in this model. Give the kernel a strength $\lambda$: $\alpha(V+\lambda X)=\alpha\mu V$ with $\mu=1-\lambda/2$. The outer $V$ and the subtracted $\Pi_0$ are unchanged, so $W=K\Delta/\sqrt{\Delta^2+4\alpha\mu K\Delta}-K$. The first term is $1/2\mu$ times the $\alpha$-derivative of the square root, hence
\begin{equation}
E(\lambda)=\frac{\sqrt{\Delta^2+4\mu K\Delta}-\Delta}{2\mu}-K\approx-K+\sqrt{\frac{K\Delta}{1-\lambda/2}}
\end{equation}
for $\Delta\ll\mu K$. The term $-K$ does not depend on $\lambda$, and for $\lambda<2$ the rest vanishes with the gap. Expanding $(1-\lambda/2)^{-1/2}=1+\lambda/4+\dots$ shows that each order in $\lambda$ is proportional to $\sqrt{K\Delta}$, the first being the AXK value. AXK is $\partial E/\partial\lambda$ at $\lambda=0$, and SOSEX is not this derivative. Summed to all orders at $\lambda=1$, $E=\sqrt{\Delta^2+2K\Delta}-\Delta-K\approx-K+\sqrt{2K\Delta}$.

\textbf{Q.} I have seen SOSEX written with coupled-cluster amplitudes. Is that the same here?

\textbf{A.} Yes. The poles of $\Pi_1$ solve $ax_++bx_-=\omega x_+$ and $bx_++ax_-=-\omega x_-$, with $a=\Delta+2K$, $b=2K$ and $a^2-b^2=\omega^2$. The ring amplitude is $t=x_-/x_+=(\omega-a)/b$, and $bt/2=(\omega-\Delta)/2-K=E_{\rm RPA}$. The triplet has $b=0$ and no amplitude, so in spin orbitals $T_{\sigma\sigma'}=t/2$ for all four spin pairs, and $E_{\rm RPA}=\frac12\cdot4\cdot K\cdot t/2=Kt$. Half of this comes from equal spins, which would put two electrons of one spin into $u$ and is forbidden by the Pauli principle. The exchange term $\frac12{\rm tr}\,kT=\frac12\cdot2\cdot(-K)\,t/2=-Kt/2$ cancels that half. As the gap closes $t\to-1$, so the surviving opposite-spin amplitude is $-1/2$, while the exact state has $E_c=Kc$ with coefficient $c\to-1$ for the doubly excited determinant. RPA owes half of its correct limit to forbidden terms; SOSEX removes them and leaves the allowed amplitude at half its exact size.

\section{Numbers for H$_2$}

\textbf{Q.} What do these formulas give for the molecule?

\textbf{A.} Take the STO-3G basis with exact-exchange Kohn--Sham orbitals. At $R=3.0$ \AA, $\Delta=0.60745$ eV, $K=8.1420$ eV and $\delta=0.61145$ eV. Then $\omega^2=0.3690+19.7834=20.152$ eV$^2$, $\omega=4.4891$ eV, $\omega-\Delta=3.8817$ eV and $(\omega-\Delta)^2=15.067$ eV$^2$. This gives $E_{\rm RPA}=-15.067/2.4298=-6.201$ eV, SOSEX $=+3.101$ eV, AXK $=15.067/35.913=+0.420$ eV and SOX $=66.292/1.2149=54.57$ eV. The exact value is $0.6115-\sqrt{0.3739+66.292}=0.6115-8.1649=-7.553$ eV. Along the curve, in \AA\ and eV:
\begin{center}
\begin{tabular}{cccccc}
$R$&$\Delta$&$K$&RPA&SOSEX&AXK\\
0.74&20.88&4.931&$-0.81$&0.406&0.291\\
1.5&6.798&6.246&$-2.30$&1.148&0.531\\
3.0&0.6075&8.142&$-6.20$&3.101&0.420\\
4.5&0.02417&8.939&$-8.49$&4.243&0.110\\
6.0&0.000343&9.339&$-9.28$&4.641&0.014
\end{tabular}
\end{center}
The errors are each method minus FCI in the same basis:
\begin{center}
\begin{tabular}{cccccc}
$R$&FCI&RPA&+SOSEX&+AXK&$\lambda=1$\\
0.74&$-0.56$&$-0.254$&0.152&0.037&0.083\\
1.5&$-2.37$&0.079&1.227&0.610&0.782\\
3.0&$-7.55$&1.352&4.453&1.772&2.007\\
4.5&$-8.92$&0.429&4.672&0.539&0.609\\
6.0&$-9.34$&0.056&4.697&0.070&0.079
\end{tabular}
\end{center}
At $6.0$ \AA, $K=(21.078-2.400)/2=9.339$ eV (0.3432 hartree), matching $E_{\rm ref}-2E_{\rm H}=9.339$ eV, and the Hartree--Fock gap is $2.400$ eV. With $\sqrt{K\Delta}=0.0566$ eV, SOSEX is $4.6695-0.0283=4.641$ eV (0.1706 hartree), and AXK is $4.641\times0.003029=0.0141$ eV (0.0005 hartree), equal to $\sqrt{K\Delta}/4$ at this precision.

\textbf{Q.} AXK makes RPA worse at every stretched distance in that table. Is that a contradiction?

\textbf{A.} No. AXK is positive, so it reduces the error only where RPA is too low by more than half of the AXK term, and it increases the error wherever RPA is too high. At $0.74$ \AA\ RPA is too low, as the weak-coupling forms $-K^2/\Delta$ for RPA and $-K^2/2\delta$ for FCI suggest with $\Delta=20.9$ and $\delta=21.5$ eV, and AXK cuts the error from $-0.254$ to $+0.037$ eV. In this basis RPA is too high from $1.5$ \AA\ outward. The crossing point depends on the basis: in cc-pVTZ RPA is still too low by $0.76$ eV at $1.5$ \AA, where AXK cuts the error to $+0.04$ eV, while at $3.0$ and $4.5$ \AA\ it is too high and AXK makes it worse. At large $R$ the derived errors are $1$, $5/4$ and $\sqrt2$ times $\sqrt{K\Delta}$ for RPA, RPA+AXK and $\lambda=1$, or $0.057$, $0.071$ and $0.080$ eV at $6.0$ \AA, each within $0.001$ eV of the table. AXK keeps the limit, but it does not remove the hump on the way there, which among these distances is largest at $3.0$ \AA.

\section{Beyond two orbitals}

\textbf{Q.} Which statements survive a larger basis?

\textbf{A.} With one occupied orbital and many virtuals let $\mathcal K_{ab}=(ga|gb)$. It is symmetric, so $k=-\mathcal K$ and the singlet blocks again obey $X=-V/2$. The Dyson equation then gives $\Pi_\alpha\alpha X\Pi_0=-\frac12(\Pi_\alpha-\Pi_0)$, so SOSEX is $-E_{\rm RPA}/2$ in any basis. For AXK, $d\Pi_\alpha/d\alpha=\Pi_\alpha V\Pi_\alpha$ turns the integrand into $-\frac\alpha2V\,d\Pi_\alpha/d\alpha$, and integration by parts gives
\begin{equation}
\Delta E_{\rm AXK}=-\frac12\int_0^1\alpha\,W_{\rm RPA}'\,d\alpha=\frac12\big[E_{\rm RPA}-W_{\rm RPA}(1)\big]=\frac12T_c^{\rm RPA}.
\end{equation}
$W(1)$ is the interaction part of the correlation energy, and the remainder $T_c$ is the kinetic part. In cc-pVDZ at $2.0$ \AA, RPA is $-2.676$ eV, SOSEX $1.338$ eV, and AXK and $T_c/2$ are both $0.659$ eV. These values illustrate the identities and are not converged with the basis: cc-pVQZ gives $-3.02$, $1.51$ and $0.83$ eV.

\textbf{Q.} Does AXK still vanish at dissociation?

\textbf{A.} The part due to the closing gap does. The Dyson step goes through with $x$ replaced by the matrix $Q=4\mathcal K^{1/2}d\,\mathcal K^{1/2}$, $d_a=\Delta_a/(\Delta_a^2+\nu^2)$, so each $f$ is summed over the eigenvalues of $Q$. Split off the lowest gap: $Q=Q'+rr^T$ with $r^Tr=4\mathcal K_{11}d_1=x_1$. Factoring out $1+\alpha Q'$ leaves the determinant of the unit matrix plus a rank-one term, so $\ln\det(1+\alpha Q)=\ln\det(1+\alpha Q')+\ln(1+y)$ with $y=\alpha r^T(1+\alpha Q')^{-1}r$. Since $Q'$ has no negative eigenvalue, $0\le y\le\alpha x_1$ and $0\le y'=r^T(1+\alpha Q')^{-2}r\le y/\alpha$. The $\alpha$-derivative at $\alpha=1$ gives ${\rm tr}\,Q/(1+Q)={\rm tr}\,Q'/(1+Q')+y'/(1+y)$. The extra terms are bounded by $\ln(1+x_1)$ and $x_1/(1+x_1)$, whose integrals vanish as $\sqrt{\Delta_1}$, while $\int x_1=2\pi\mathcal K_{11}$ stays. Thus RPA tends to $-\mathcal K_{11}$ plus the RPA energy of the other channels, and AXK to the AXK term of those channels, which is positive because $f_{\rm AXK}>0$ for $x>0$.

In cc-pVDZ at $6.0$ \AA, $\mathcal K_{11}=6.215$ eV, and the other channels give RPA $-0.659$ eV and AXK $0.293$ eV. Setting the lowest gap to $10^{-10}$ hartree by hand gives $-6.874=-6.215-0.659$ eV and $0.293$ eV. With the real gap, $0.0064$ eV, RPA is $-6.691$ eV against FCI $-6.717$ eV. This error of $+0.026$ eV is a cancellation: $+0.183$ eV from the open gap and $-0.157$ eV that remains when it is closed. RPA+AXK is $-6.691+0.343=-6.348$ eV, too high by $0.369$ eV, and RPA+SOSEX is $-3.345$ eV, too high by $3.37$ eV. These numbers move with the basis: in cc-pVQZ the gap is $0.017$ eV, the RPA error $-0.07$ eV, the part left at closed gap $-0.35$ eV and the RPA+AXK error $+0.45$ eV ($+0.58$ eV in aug-cc-pVTZ). The agreement of the RPA limit with FCI was derived for the minimal basis and is not found here; what AXK preserves is the term $-\mathcal K_{11}$.

\textbf{Q.} Is the factor one half general for SOSEX?

\textbf{A.} It rests on $X=-V/2$, shown for one doubly occupied orbital, and it can fail with more electrons. Take two occupied and two virtual orbitals with equal gaps and $(ia|jb)=c\,\delta_{ia}\delta_{jb}$. Four spin-orbital excitations couple, those with $i=a$, and $v$ has $c$ in all 16 entries, so every ring amplitude among them has one value $\tau$ and RPA is $\frac12\cdot16c\tau$. The exchange integral $(ib|ja)$ between them needs $i=j$ and equal spins, which leaves the 4 diagonal entries and $-\frac12\cdot4c\tau$. The ratio is $-1/4$. This is an algebraic example, not a molecule: with the Coulomb interaction these integrals require the pair densities $\rho_{11}=\rho_{22}$ and $\rho_{12}=\rho_{21}=0$, while real orbitals obey $\rho_{11}\rho_{22}=\rho_{12}\rho_{21}$. Real four-electron systems can stay much closer to $-1/2$: with Hartree--Fock orbitals in cc-pVDZ the ratio is $-0.499$ for Be and for LiH at $1.6$ \AA, and $-0.475$ for a rectangular H$_4$ of sides $0.9$ and $1.3$ \AA. The numerical check below confirms the ratio $-1/4$ and tests the closed forms, the frequency- and coupling-resolved integrands and the limits against quadrature of the full spin-orbital matrices.

\section*{Calculated quantities}
\begin{verbatim}
model, energies in units of K: D, RPA, SOX, SOSEX, AXK, all-order
  5e+00: -0.145898 0.1 0.072949 0.054373 -0.0839202
  5e-01: -0.5 1 0.25 0.0833333 -0.381966
  1e-02: -0.904875 50 0.452438 0.0225937 -0.868226
  1e-05: -0.996843 50000 0.498421 0.000788072 -0.995538
D/K=1e-05: AXK/(sqrt(KD)/4)=0.9968, w/D=632.5
weight below nu=10D: SOSEX 0.9394, AXK 0.0908, (2/pi)atan10 0.9365
four-electron model SOSEX/RPA = -0.2500
1 hartree = 27.21139 eV, 1 bohr = 0.529177 angstrom
H2 STO-3G, exact-exchange KS orbitals, energies in eV
R=0.74 A: S=6.599e-01 D=20.876 K=4.9310 w=29.1135 D/w=0.7171 delta=21.489
  RPA=-0.8125 SOX=0.58235 SOSEX=0.4062 AXK=0.2913 FCI=-0.5585
  error: RPA -0.2540 +SOSEX 0.1523 +AXK 0.0373 all-order 0.0830
R=1.5 A: S=2.568e-01 D=6.7981 K=6.2460 w=14.6989 D/w=0.4625 delta=7.0261
  RPA=-2.2956 SOX=2.8694 SOSEX=1.1478 AXK=0.5308 FCI=-2.3749
  error: RPA 0.0793 +SOSEX 1.2271 +AXK 0.6101 all-order 0.7823
R=3.0 A: S=1.826e-02 D=0.60745 K=8.1420 w=4.4891 D/w=0.1353 delta=0.61145
  RPA=-6.2011 SOX=54.566 SOSEX=3.1006 AXK=0.4196 FCI=-7.5534
  error: RPA 1.3523 +SOSEX 4.4529 +AXK 1.7719 all-order 2.0072
R=4.5 A: S=4.651e-04 D=0.024165 K=8.9391 w=0.9299 D/w=0.02599 delta=0.02417
  RPA=-8.4862 SOX=1653.3 SOSEX=4.2431 AXK=0.1103 FCI=-8.9150
  error: RPA 0.4287 +SOSEX 4.6718 +AXK 0.5390 all-order 0.6094
R=6.0 A: S=3.835e-06 D=0.00034266 K=9.3391 w=0.1131 D/w=0.003029 delta=0.00034266
  RPA=-9.2827 SOX=1.2727e+05 SOSEX=4.6413 AXK=0.0141 FCI=-9.3387
  error: RPA 0.0561 +SOSEX 4.6974 +AXK 0.0701 all-order 0.0793
R=6.0 A (eV): Eref-2EH=9.3387 U=21.0781 1/R=2.3999 HF gap=2.4003
  K/2=4.6695 sqrt(KD)=0.0566 sqrt(KD)/4=0.0141 eV
  hartree: K=0.34320 RPA=-0.34113 SOSEX=0.17057 AXK=0.00052
cc-pVDZ R=2.0 A (eV): RPA=-2.6762 SOSEX=1.3381 AXK=0.6587 Tc/2=0.6587
cc-pVDZ R=6.0 A (eV): D=0.0063526 K=6.2149 FCI=-6.7169
  RPA=-6.6908 SOSEX=3.3454 AXK=0.3429
  other channels only: RPA=-0.6594 AXK=0.2934
  lowest gap set to 1e-10 hartree: RPA=-6.8742 AXK=0.2935
\end{verbatim}
